# Friction on a slow ion in a Thomas-Fermi-screened electron gas: verification in Python

```python
"""Friction on a slow charge Z in a degenerate electron gas (atomic units).

Result under test: stopping power S = Q v at low speed v, with
    Q = 2 Z^2/(3 pi) * [ln(1 + pi kF) - pi kF/(1 + pi kF)].
kF    : Fermi wavenumber; density n = kF^3/(3 pi^2)
kappa : Thomas-Fermi screening wavenumber
V(r)  : -Z exp(-kappa r)/r, potential energy of an electron near the ion
The formula is compared with angular quadrature, with the drag of a shifted
Fermi sphere, with a Pauli-counted energy loss, and with full phase shifts.
Example: a 1 keV proton in the valence electron gas of silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

pi = np.pi
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
TIME_FS = const.physical_constants["atomic unit of time"][0] * 1e15
PROTON_MASS = const.m_p / const.m_e
FORCE_EV_NM = HARTREE_EV / BOHR_NM


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


def density(kf):
    return kf**3 / (3 * pi**2)


def tf_kappa(kf):
    return np.sqrt(4 * kf / pi)


def friction_formula(z, kf):
    x = pi * kf
    return 2 * z**2 / (3 * pi) * (np.log1p(x) - x / (1 + x))


COS, COS_W = gauss(-1, 1, 80)


def transport_section(k, z, kappa):
    """Angular quadrature of the Born cross-section weighted by 1-cos."""
    k = np.asarray(k, dtype=float)
    q2 = 2 * k[..., None]**2 * (1 - COS)
    amplitude = 2 * z / (q2 + kappa**2)
    return 2 * pi * np.sum(COS_W * amplitude**2 * (1 - COS), axis=-1)


def shifted_sphere_drag(v, z, kf):
    """Momentum lost per unit time by electrons streaming past the ion."""
    p, wp = gauss(0, kf, 200)
    c, wc = gauss(-1, 1, 100)
    P, C = np.meshgrid(p, c, indexing="ij")
    kz = P * C - v
    k = np.sqrt(P**2 + v**2 - 2 * P * v * C)
    flux = k * kz * transport_section(k, z, tf_kappa(kf))
    return -np.einsum("i,j,ij", wp, wc, P**2 * flux) / (2 * pi**2)


def allowed_area(q, w, kf):
    """Cross-section of filled states whose final states are empty."""
    par = w / q - q / 2
    filled = np.maximum(0, kf**2 - par**2)
    blocked = np.maximum(0, kf**2 - (par + q)**2)
    return pi * (filled - blocked)


def eps_tf(q, w, kf):
    return 1 + tf_kappa(kf)**2 / q**2


def eps_lindhard(q, w, kf):
    s, u = q / (2 * kf), w / (q * kf)
    a, b = s - u, s + u
    g = 0.5 + ((1 - a**2) * np.log(np.abs((a + 1) / (a - 1)))
               + (1 - b**2) * np.log(np.abs((b + 1) / (b - 1)))) / (8 * s)
    imag = allowed_area(q, w, kf) / (pi * q**3)
    return 1 + tf_kappa(kf)**2 / q**2 * g + 1j * imag


def golden_rule_stopping(v, z, kf, eps, gap=0.0):
    """Energy given to electrons per unit path, Pauli principle counted."""
    q, wq = gauss(0, 2 * (kf + v), 800)
    m, wm = gauss(0, 1, 400)
    Q, M = np.meshgrid(q, m, indexing="ij")
    w = Q * v * M
    v2 = (4 * pi * z / Q**2)**2 / np.abs(eps(Q, w, kf))**2
    states = 2 * allowed_area(Q, w, kf) / (Q * (2 * pi)**3)
    power = Q**2 / (4 * pi**2) * v2 * 2 * pi * w * states * (w > gap)
    return np.einsum("i,j,ij", wq, wm, power) / v


LS = np.arange(13)


def phase_shifts(z, kappa, k):
    """Phase shifts from the radial Schroedinger equation, l = 0..12."""
    r0, r1 = 1e-3, 22.0
    slope = (LS + 1) / r0 - z / (LS + 1) / (1 - z * r0 / (LS + 1))

    def rhs(r, y):
        n = len(LS)
        pot = -2 * z * np.exp(-kappa * r) / r
        return np.concatenate(
            (y[n:], (LS * (LS + 1) / r**2 + pot - k**2) * y[:n]))

    start = np.concatenate((np.ones(len(LS)), slope))
    sol = solve_ivp(rhs, (r0, r1), start, method="DOP853",
                    rtol=1e-9, atol=1e-9)
    assert sol.success
    end = sol.y[:, -1]
    beta = end[len(LS):] / end[:len(LS)]
    x = k * r1
    j, y = spherical_jn(LS, x), spherical_yn(LS, x)
    dj = j + x * spherical_jn(LS, x, derivative=True)
    dy = y + x * spherical_yn(LS, x, derivative=True)
    delta = np.arctan((k * dj - beta * x * j) / (k * dy - beta * x * y))
    if z > 0:
        delta[0] %= pi
    return delta


def friction_from_phases(delta, kf):
    s = np.sum((LS[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2)
    return density(kf) * kf * 4 * pi / kf**2 * s


def friedel_charge(delta):
    return 2 / pi * np.sum((2 * LS + 1) * delta)


# Example inputs (rough values for silicon)
Z = 1.0
energy_ev, lattice_nm, gap_ev, temperature = 1000.0, 0.543, 1.12, 300.0
valence_per_cell = 8 * 4
n = valence_per_cell / (lattice_nm / BOHR_NM)**3
kF = (3 * pi**2 * n)**(1 / 3)
kap = tf_kappa(kF)
v0 = np.sqrt(2 * energy_ev / HARTREE_EV / PROTON_MASS)
Q0 = friction_formula(Z, kF)

# Screening from the compressibility of the gas
mu, h = kF**2 / 2, 1e-4
dn = (density(np.sqrt(2 * (mu + h))) - density(np.sqrt(2 * (mu - h)))) / (2 * h)
assert abs(4 * pi * dn / kap**2 - 1) < 1e-6

# Born amplitude from the radial Fourier integral
for q in (0.3, 1.0, 1.8):
    val = quad(lambda r: 2 * Z / q * np.exp(-kap * r) * np.sin(q * r),
               0, 40, limit=300)[0]
    assert abs(val / (2 * Z / (q**2 + kap**2)) - 1) < 1e-7

# Closed form against angular quadrature for several charges and densities
for z, kf in ((1, 0.4), (1, kF), (2, 1.5), (0.5, 3.0)):
    direct = density(kf) * kf * transport_section(kf, z, tf_kappa(kf))
    assert abs(direct / friction_formula(z, kf) - 1) < 1e-8
dilute = density(1e-3) * 1e-3 * transport_section(1e-3, 1, tf_kappa(1e-3))
assert abs(dilute / (pi * 1e-6 / 3) - 1) < 0.01

# Low-speed drag by two roads, and their equality at the actual speed
v_small = 0.01
drag_small = shifted_sphere_drag(v_small, Z, kF) / v_small
loss_small = golden_rule_stopping(v_small, Z, kF, eps_tf) / v_small
assert abs(drag_small / Q0 - 1) < 2e-3
assert abs(loss_small / Q0 - 1) < 2e-3
drag_v = shifted_sphere_drag(v0, Z, kF)
loss_v = golden_rule_stopping(v0, Z, kF, eps_tf)
assert abs(drag_v / loss_v - 1) < 2e-3

# Lindhard real part against the dispersion integral of its imaginary part
qt, wt = 0.9, 0.15
top = qt**2 / 2 + qt * kF
kk = quad(lambda w: w * allowed_area(qt, w, kF) / (pi * qt**3) / (w + wt),
          0, top, weight="cauchy", wvar=wt, limit=300)[0]
assert abs(1 + 2 / pi * kk - eps_lindhard(qt, wt, kF).real) < 1e-3

# Born phase shifts and the Friedel sum rule
r, wr = gauss(0, 40, 500)
born = np.array([2 * kF * Z * np.sum(
    wr * r * np.exp(-kap * r) * spherical_jn(l, kF * r)**2) for l in LS])
assert abs(friedel_charge(born) - Z) < 1e-3

# Weak-charge limit of the full scattering; odd powers cancel in the mean
weak = 0.02
pair = [friction_from_phases(phase_shifts(s * weak, kap, kF), kF)
        for s in (1, -1)]
assert abs(np.mean(pair) / friction_formula(weak, kF) - 1) < 5e-3

# Effects beyond the model
full = phase_shifts(Z, kap, kF)
Q_full = friction_from_phases(full, kF)
Q_neg = friction_from_phases(phase_shifts(-Z, kap, kF), kF)
kap_f = brentq(lambda a: friedel_charge(phase_shifts(Z, a, kF)) - Z,
               0.7 * kap, 3 * kap, xtol=1e-5)
adjusted = phase_shifts(Z, kap_f, kF)
assert abs(friedel_charge(adjusted) - Z) < 1e-3
Q_adj = friction_from_phases(adjusted, kF)
Q_lind = golden_rule_stopping(v_small, Z, kF, eps_lindhard) / v_small
S_lind = golden_rule_stopping(v0, Z, kF, eps_lindhard)
gap = gap_ev / HARTREE_EV
loss_gap = golden_rule_stopping(v0, Z, kF, eps_tf, gap)

# Universal Ziegler-Biersack-Littmark nuclear stopping, H on Si
m1, m2, z2 = const.m_p / const.atomic_mass, 28.09, 14
zsum = 1 + z2**0.23
red = 32.53 * m2 * (energy_ev / 1000) / (z2 * (m1 + m2) * zsum)
sn = np.log(1 + 1.1383 * red) / (
    2 * (red + 0.01321 * red**0.21226 + 0.19593 * red**0.5))
atoms_cm3 = 8 / (lattice_nm * 1e-7)**3
S_nuc = 8.462e-15 * z2 * m1 / ((m1 + m2) * zsum) * sn * atoms_cm3 * 1e-7

# Slowing-down path: energy integral against the linear velocity law
E0 = energy_ev / HARTREE_EV
path = PROTON_MASS * v0 / Q0
path_int = quad(lambda e: 1 / (Q0 * np.sqrt(2 * e / PROTON_MASS)), 0, E0)[0]
assert abs(path_int / path - 1) < 1e-6

S0 = Q0 * v0
x = pi * kF


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("ion charge Z", Z)
show("proton energy", energy_ev, "eV")
show("lattice constant (rough)", lattice_nm, "nm")
show("valence electrons per cubic cell", valence_per_cell)
show("electron density n", n, "a.u.")
show("Fermi wavenumber kF = Fermi speed", kF, "a.u.")
show("Fermi energy", mu * HARTREE_EV, "eV")
show("screening wavenumber kappa", kap, "a.u.")
show("x = pi kF", x)
show("ln(1+x)", np.log1p(x))
show("x/(1+x)", x / (1 + x))
show("bracket", np.log1p(x) - x / (1 + x))
show("transport cross-section", transport_section(kF, Z, kap), "a.u.")
show("friction coefficient Q, formula", Q0, "a.u.")
show("proton speed v", v0, "a.u.")
show("v/vF", v0 / kF)
show("stopping power, formula", S0, "a.u.")
show("stopping power, formula", S0 * FORCE_EV_NM, "eV/nm")
show("path length, friction only", path * BOHR_NM, "nm")
show("velocity decay time M/Q", PROTON_MASS / Q0 * TIME_FS, "fs")
print("-- checks of the derivation")
show("test speed", v_small, "a.u.")
show("shifted-sphere drag/v at test speed", drag_small, "a.u.", 5)
show("Pauli-counted loss/v at test speed", loss_small, "a.u.", 5)
show("shifted-sphere drag at actual v", drag_v, "a.u.", 5)
show("Pauli-counted loss at actual v", loss_v, "a.u.", 5)
show("Friedel charge, Born phases", friedel_charge(born), "", 5)
print("-- what the model neglects")
show("Z/kF", Z / kF)
show("full phase shift l=0", full[0], "rad")
show("full phase shift l=1", full[1], "rad")
show("Friedel charge, full phases", friedel_charge(full))
show("Q, full phases, same kappa", Q_full, "a.u.")
show("Q, full phases, charge -1", Q_neg, "a.u.")
show("kappa adjusted to Friedel rule", kap_f, "a.u.")
show("Q, full phases, adjusted kappa", Q_adj, "a.u.")
show("Q adjusted / Q formula", Q_adj / Q0, "", 3)
show("stopping, adjusted Q times v", Q_adj * v0 * FORCE_EV_NM, "eV/nm", 3)
show("Q, Born with Lindhard screening", Q_lind, "a.u.", 3)
show("S/v at actual v, dynamic Lindhard", S_lind / v0, "a.u.", 3)
show("finite-speed factor, static screening", loss_v / S0, "", 3)
show("gap (rough)", gap_ev, "eV")
show("stopping fraction left above gap", loss_gap / loss_v, "", 3)
show("Q formula at half density", friction_formula(Z, kF / 2**(1/3)), "a.u.")
show("Q formula at double density", friction_formula(Z, kF * 2**(1/3)), "a.u.")
show("nuclear stopping, universal formula", S_nuc, "eV/nm", 3)
show("temperature", temperature, "K")
kt = const.k * temperature / const.e
show("kT / Fermi energy", kt / (mu * HARTREE_EV), "", 2)
print("done: every assertion held")
```

Printed output:

```
ion charge Z: 1
proton energy: 1000 eV
lattice constant (rough): 0.543 nm
valence electrons per cubic cell: 32
electron density n: 0.02962 a.u.
Fermi wavenumber kF = Fermi speed: 0.9572 a.u.
Fermi energy: 12.47 eV
screening wavenumber kappa: 1.104 a.u.
x = pi kF: 3.007
ln(1+x): 1.388
x/(1+x): 0.7504
bracket: 0.6376
transport cross-section: 4.773 a.u.
friction coefficient Q, formula: 0.1353 a.u.
proton speed v: 0.2001 a.u.
v/vF: 0.209
stopping power, formula: 0.02707 a.u.
stopping power, formula: 13.92 eV/nm
path length, friction only: 143.7 nm
velocity decay time M/Q: 328.3 fs
-- checks of the derivation
test speed: 0.01 a.u.
shifted-sphere drag/v at test speed: 0.1353 a.u.
Pauli-counted loss/v at test speed: 0.1353 a.u.
shifted-sphere drag at actual v: 0.026654 a.u.
Pauli-counted loss at actual v: 0.026654 a.u.
Friedel charge, Born phases: 1
-- what the model neglects
Z/kF: 1.045
full phase shift l=0: 1.03 rad
full phase shift l=1: 0.1894 rad
Friedel charge, full phases: 1.254
Q, full phases, same kappa: 0.2334 a.u.
Q, full phases, charge -1: 0.06203 a.u.
kappa adjusted to Friedel rule: 1.254 a.u.
Q, full phases, adjusted kappa: 0.2021 a.u.
Q adjusted / Q formula: 1.49
stopping, adjusted Q times v: 20.8 eV/nm
Q, Born with Lindhard screening: 0.158 a.u.
S/v at actual v, dynamic Lindhard: 0.16 a.u.
finite-speed factor, static screening: 0.985
gap (rough): 1.12 eV
stopping fraction left above gap: 0.988
Q formula at half density: 0.1093 a.u.
Q formula at double density: 0.1645 a.u.
nuclear stopping, universal formula: 2.37 eV/nm
temperature: 300 K
kT / Fermi energy: 0.0021
done: every assertion held
```
